# Minimising the Li-Nunes-Vanderbilt functional: local minimum, bound, and forces: a numerical check

```python
# Result under test: the functional Omega[rho] = Tr[(3 rho^2 - 2 rho^3)(H - mu)]
# has the ground-state projector P as a strict but only local minimum; every
# rho with spectrum in [-1/2, 3/2] gives Omega >= Omega0 = sum of (e - mu) over
# levels e < mu; at a minimum over matrices of fixed sparsity pattern the force
# is -Tr[(3 rho^2 - 2 rho^3) dH/dx], at fixed mu and at fixed electron number.
# Symbols: K = H - mu, mask = sparsity pattern, reach = largest site distance kept.
# Omega is per spin inside the functions; printed total energies and their
# differences count both spins, printed Hessian curvatures are per spin.
# Units: eV, nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, eigsh

rng = np.random.default_rng(7)


def purify(r):
    r2 = r @ r
    return 3 * r2 - 2 * r2 @ r


def omega(r, K):
    return np.sum(purify(r) * K)


def gradient(r, K):
    A = r @ K
    B = r @ A
    return 3 * (A + A.T) - 2 * (B + A @ r + B.T)


def hessian_action(r, K, X):
    XK = X @ K
    T = 3 * XK - 2 * (X @ r @ K + r @ XK + XK @ r)
    return T + T.T


def minimise(K, mask, start, tol=1e-8, maxit=6000):
    """Conjugate gradients with exact cubic line search; None means runaway."""
    r = start * mask
    g = gradient(r, K) * mask
    d = -g
    for it in range(maxit):
        if np.linalg.norm(g) < tol:
            return r, it
        d2 = d @ d
        a1 = np.sum(g * d)
        a2 = 3 * np.sum(K * d2) - 4 * np.sum(K * (d2 @ r)) \
            - 2 * np.sum(K * (d @ r @ d))
        a3 = -2 * np.sum(K * (d2 @ d))
        disc = a2 * a2 - 3 * a1 * a3
        if disc < 0 or a2 + np.sqrt(disc) <= 0:
            return None, it
        r = r - a1 / (a2 + np.sqrt(disc)) * d
        g_new = gradient(r, K) * mask
        beta = max(0.0, np.sum(g_new * (g_new - g)) / np.sum(g * g))
        d = -g_new + beta * d
        if np.sum(d * g_new) >= 0:
            d = -g_new
        g = g_new
    raise RuntimeError("no convergence")


def projector(K):
    h, C = np.linalg.eigh(K)
    occ = C[:, h < 0]
    return h, C, occ @ occ.T, h[h < 0].sum()


# ---------- general tests on a small random Hamiltonian ----------
n = 5
A = rng.normal(size=(n, n))
A = A + A.T
lev = np.linalg.eigvalsh(A)
Ks = A - 0.5 * (lev[1] + lev[2]) * np.eye(n)
hs, Cs, Ps, Om_s = projector(Ks)
X = rng.normal(size=(n, n))
X = X + X.T
r = rng.normal(size=(n, n))
r = r + r.T
step = 1e-4
fd = (omega(r + step * X, Ks) - omega(r - step * X, Ks)) / (2 * step)
assert abs(fd - np.sum(gradient(r, Ks) * X)) < 1e-5 * (1 + abs(fd))
second = omega(r + X, Ks) + omega(r - X, Ks) - 2 * omega(r, Ks)
assert np.isclose(second, np.sum(X * hessian_action(r, Ks, X)), rtol=1e-9, atol=1e-8)
assert np.linalg.norm(gradient(Ps, Ks)) < 1e-11
# full expansion about P, with the cubic remainder
Xe = Cs.T @ X @ Cs
absum = np.abs(hs)[:, None] + np.abs(hs)[None, :]
same = (hs[:, None] < 0) == (hs[None, :] < 0)
c = np.where(same, 1.5, 0.5) * absum
expansion = Om_s + np.sum(c * Xe**2) - 2 * np.trace(Ks @ X @ X @ X)
assert np.isclose(omega(Ps + X, Ks), expansion, rtol=1e-9, atol=1e-8)
# numerical Hessian spectrum (exact differences, since Omega is cubic)
basis = []
for i in range(n):
    for j in range(i, n):
        E = np.zeros((n, n))
        E[i, j] = E[j, i] = 1.0 if i == j else np.sqrt(0.5)
        basis.append(E)
Hes = np.array([[(omega(Ps + a + b, Ks) - omega(Ps + a - b, Ks)
                  - omega(Ps - a + b, Ks) + omega(Ps - a - b, Ks)) / 4
                 for b in basis] for a in basis])
predicted = np.sort([2 * c[i, j] for i in range(n) for j in range(i, n)])
assert np.allclose(np.linalg.eigvalsh(Hes), predicted, atol=1e-9)
assert predicted[0] > 0
# bound inside the safe spectrum, including matrices close to P; failure outside
for trial in range(600):
    if trial % 2:
        Q = np.linalg.qr(rng.normal(size=(n, n)))[0]
        x = rng.uniform(-0.5, 1.5, n)
    else:
        Q = np.linalg.qr(Cs + 0.05 * rng.normal(size=(n, n)))[0]
        x = np.where(hs < 0, rng.choice([-0.5, 1.0], n), rng.choice([0.0, 1.5], n))
    assert omega((Q * x) @ Q.T, Ks) >= Om_s - 1e-10
x_bad = np.where(hs < 0, 1.0, 0.0)
x_bad[0] = -0.6
assert omega((Cs * x_bad) @ Cs.T, Ks) < Om_s

# ---------- worked example: dimerised pi-electron ring ----------
sites, t0, alpha, u0, mu = 60, 2.5, 41.0, 0.0043, 0.2
moved, extra, spring, hub = 20, 0.002, 2100.0, 4.0


def displacements(m, amp):
    return amp * (-1.0) ** np.arange(m)


def chain(u):
    m = len(u)
    H = np.zeros((m, m))
    for i in range(m):
        j = (i + 1) % m
        H[i, j] = H[j, i] = -(t0 - alpha * (u[j] - u[i]))
    return H


def pattern(m, reach):
    d = np.abs(np.subtract.outer(np.arange(m), np.arange(m)))
    return (np.minimum(d, m - d) <= reach).astype(float)


def cold_start(m):
    noise = rng.normal(size=(m, m))
    return 0.5 * np.eye(m) + 0.002 * (noise + noise.T)


one = np.eye(sites)
u = displacements(sites, u0)
u[moved] += extra
K = chain(u) - mu * one
h, C, P, Om0 = projector(K)
gap = h[h > 0].min() - h[h < 0].max()
dH = np.zeros((sites, sites))
dH[moved - 1, moved] = dH[moved, moved - 1] = alpha
dH[moved, moved + 1] = dH[moved + 1, moved] = -alpha
F_exact = -2 * np.sum(P * dH)
dx = 5e-5


def shifted(sign):
    v = u.copy()
    v[moved] += sign * dx
    return chain(v)


assert np.allclose((shifted(1) - shifted(-1)) / (2 * dx), dH, atol=1e-8)

print(f"sites {sites}, mean hopping {t0} eV, coupling {alpha} eV/nm")
print(f"staggered displacement {u0} nm, extra shift of one atom {extra} nm")
print(f"mu from midgap of perfect ring {mu} eV, gap of example {gap:.4f} eV")
print(f"largest |e-mu| {np.abs(h).max():.4f} eV, smallest {np.abs(h).min():.4f} eV")
print(f"exact Omega0 {2*Om0:.6f} eV = {2*Om0/sites:.6f} eV/site")
print(f"exact electron number {2*np.trace(P):.6f}")
print(f"exact pi-electron force on moved atom {F_exact:.5f} eV/nm "
      f"= {F_exact*const.e*1e18:.5f} nN")
curv = np.where((h[:, None] < 0) == (h[None, :] < 0), 3, 1) \
    * (np.abs(h)[:, None] + np.abs(h)[None, :])
print(f"Hessian at P: lowest {curv.min():.4f} eV, highest {curv.max():.4f} eV, "
      f"ratio {curv.max()/curv.min():.2f}")

# the minimum is only local
top = np.where(h < 0)[0].max()
for level in (top, top + 1):
    v = np.outer(C[:, level], C[:, level])
    sgn = 1 if h[level] < 0 else -1
    for t in (-2.0, -1.0, 0.5, 1.0, 2.0):
        rise = abs(h[level]) * (3 * t**2 + sgn * 2 * t**3)
        assert abs(omega(P + t * v, K) - Om0 - rise) < 1e-9
v = np.outer(C[:, top], C[:, top])
for t in (-1.0, -1.5, -2.0):
    print(f"highest occupied eigenvalue of rho {1+t:.1f}: Omega-Omega0 "
          f"{2*(omega(P+t*v, K)-Om0):.4f} eV")
runaway, _ = minimise(K, pattern(sites, 5), -2 * one)
assert runaway is None and omega(-2 * one, K) < Om0
print(f"rho = -2 x identity: Omega {2*omega(-2*one, K):.3f} eV, no forward minimum")

# truncated minima
print("reach | excess meV/site | N error | spectrum of rho")
rho, previous, store, forces = cold_start(sites), np.inf, {}, []
for reach in (1, 3, 5, 9, 13, 17):
    mask = pattern(sites, reach)
    rho, its = minimise(K, mask, rho)
    assert rho is not None
    value, x = omega(rho, K), np.linalg.eigvalsh(rho)
    assert x[0] > -0.5 and x[-1] < 1.5
    assert Om0 < value < previous
    previous = value
    pure = purify(rho)
    F_hf = -2 * np.sum(pure * dH)
    ends = []
    for s in (1, -1):
        Kd = shifted(s) - mu * one
        ends.append(omega(minimise(Kd, mask, rho)[0], Kd))
    F_fd = -2 * (ends[0] - ends[1]) / (2 * dx)
    assert abs(F_hf - F_fd) < 1e-3
    store[reach] = (rho, value, F_hf)
    forces.append((reach, F_hf, F_fd))
    print(f"{reach:3d} | {2000*(value-Om0)/sites:.5f} | "
          f"{2*np.trace(pure-P):.6f} | {x[0]:.5f} to {x[-1]:.5f}")
print("reach | Hellmann-Feynman force | finite difference (eV/nm)")
for reach, a, b in forces:
    print(f"{reach:3d} | {a:.5f} | {b:.5f}")

# details at reach 5
mask = pattern(sites, 5)
r5, om5, F5 = store[5]
naive = -2 * np.sum(r5 * dH)
assert abs(naive - F5) > 1e-2
print(f"reach 5, force from unpurified rho {naive:.5f} eV/nm")


def masked_hessian(vec):
    Y = vec.reshape(sites, sites)
    S = 0.5 * (Y + Y.T) * mask
    return (hessian_action(r5, K, S) * mask + 50.0 * (Y - S)).ravel()


op = LinearOperator((sites**2, sites**2), matvec=masked_hessian, dtype=float)
low = eigsh(op, k=1, which="SA", ncv=50, tol=1e-4, v0=rng.normal(size=sites**2),
            return_eigenvectors=False)[0]
assert low > 0
print(f"reach 5, lowest curvature within the pattern {low:.4f} eV")

dmu = 1e-3
om_mu = [omega(minimise(K - s * dmu * one, mask, r5)[0], K - s * dmu * one)
         for s in (1, -1)]
N5 = np.trace(purify(r5))
assert abs(-(om_mu[0] - om_mu[1]) / (2 * dmu) - N5) < 1e-4
energies, mus = [], []
for s in (1, -1):
    Hd = shifted(s)

    def number_error(m):
        return np.trace(purify(minimise(Hd - m * one, mask, r5)[0])) - N5
    m = brentq(number_error, mu - 0.1, mu + 0.1, xtol=1e-8)
    Kd = Hd - m * one
    energies.append(omega(minimise(Kd, mask, r5)[0], Kd) + m * N5)
    mus.append(m)
F_N = -2 * (energies[0] - energies[1]) / (2 * dx)
assert abs(F_N - F5) < 1e-3
print(f"reach 5, finite-difference force at fixed N {F_N:.5f} eV/nm")
print(f"  mu change needed per nm {(mus[0]-mus[1])/(2*dx):.4f} eV/nm")

cut = mask.copy()
cut[moved, moved + 5] = cut[moved + 5, moved] = 0
r_cut, _ = minimise(K, cut, r5)
jump = 2000 * (omega(r_cut, K) - om5)
assert jump > 0
print(f"reach 5, energy jump when one pair on the strong-bond side leaves the pattern {jump:.4f} meV")

r_cold, it60 = minimise(K, mask, cold_start(sites))
print(f"reach 5, fresh start minus continued start "
      f"{2000*(omega(r_cold, K)-om5):.2e} meV")
big = 2 * sites
ub = displacements(big, u0)
ub[moved] += extra
_, it120 = minimise(chain(ub) - mu * np.eye(big), pattern(big, 5), cold_start(big))
assert it120 < 1.5 * it60 + 20
print(f"iterations from fresh start: {sites} sites {it60}, {big} sites {it120}")

uh = displacements(sites, u0 / 2)
uh[moved] += extra
Kh = chain(uh) - mu * one
hh, _, _, Omh = projector(Kh)
rh, _ = minimise(Kh, pattern(sites, 9), cold_start(sites))
xh = np.linalg.eigvalsh(rh)
assert xh[0] > -0.5 and xh[-1] < 1.5
excess_h = 2000 * (omega(rh, Kh) - Omh) / sites
assert excess_h > 2000 * (store[9][1] - Om0) / sites
print(f"half dimerisation: gap {hh[hh>0].min()-hh[hh<0].max():.4f} eV, "
      f"reach 9 excess {excess_h:.5f} meV/site")

# ---------- size of neglected effects ----------
kT = const.k * 300 / const.e
thermal = -2 * kT * np.sum(np.log1p(np.exp(-np.abs(h) / kT))) / sites
print(f"thermal change of Omega at 300 K {1000*thermal:.3e} meV/site")
ta, tb = t0 + 2 * alpha * u0, t0 - 2 * alpha * u0
infinite = quad(lambda k: -np.sqrt(ta**2 + tb**2 + 2*ta*tb*np.cos(k)),
                0, np.pi, epsabs=1e-11)[0] / np.pi - mu
ring = 2 * projector(chain(displacements(sites, u0)) - mu * one)[3] / sites
assert abs(ring - infinite) < 0.02
print(f"perfect ring minus infinite chain {1000*(ring-infinite):.5f} meV/site")
F_spring = spring * (u[moved + 1] - 2 * u[moved] + u[moved - 1])
print(f"sigma spring constant {spring} eV/nm^2, spring force {F_spring:.3f} eV/nm")
mass = (12.011 + 1.008) * const.atomic_mass
freq = np.sqrt(4 * spring * const.e * 1e18 / mass)
zero_point = np.sqrt(const.hbar / (2 * mass * freq)) * 1e9
print(f"CH zero-point displacement at the staggered-mode frequency of the sigma springs alone {zero_point:.5f} nm "
      f"(quantum {const.hbar*freq/const.e:.4f} eV)")
print(f"  rms hopping change if units moved independently {alpha*np.sqrt(2)*zero_point:.4f} eV, "
      f"static dimerisation {2*alpha*u0:.4f} eV")
assert np.allclose(np.diag(P), 0.5, atol=1e-10)
occ, vir = C[:, h < 0], C[:, h > 0]
pair = np.einsum("ni,na->ian", occ, vir).reshape(-1, sites)
exc = (h[h > 0][None, :] - h[h < 0][:, None]).ravel()
E2 = -np.sum((hub * pair @ pair.T) ** 2 / (exc[:, None] + exc[None, :])) / sites
print(f"second-order correlation for Hubbard U {hub} eV: {1000*E2:.2f} meV/site")
print("all good")
```

Printed output:

```
sites 60, mean hopping 2.5 eV, coupling 41.0 eV/nm
staggered displacement 0.0043 nm, extra shift of one atom 0.002 nm
mu from midgap of perfect ring 0.2 eV, gap of example 1.4204 eV
largest |e-mu| 5.2001 eV, smallest 0.5102 eV
exact Omega0 -208.494905 eV = -3.474915 eV/site
exact electron number 60.000000
exact pi-electron force on moved atom 37.33278 eV/nm = 5.98137 nN
Hessian at P: lowest 1.4204 eV, highest 31.2005 eV, ratio 21.97
highest occupied eigenvalue of rho 0.0: Omega-Omega0 1.8204 eV
highest occupied eigenvalue of rho -0.5: Omega-Omega0 0.0000 eV
highest occupied eigenvalue of rho -1.0: Omega-Omega0 -7.2817 eV
rho = -2 x identity: Omega -672.000 eV, no forward minimum
reach | excess meV/site | N error | spectrum of rho
  1 | 256.35274 | 0.149163 | -0.06285 to 1.07027
  3 | 61.59267 | 0.117324 | -0.03306 to 1.03768
  5 | 20.80667 | 0.053094 | -0.02543 to 1.02646
  9 | 3.57543 | 0.009986 | -0.01474 to 1.01435
 13 | 0.78068 | 0.002077 | -0.00830 to 1.00760
 17 | 0.18952 | 0.000480 | -0.00632 to 1.00554
reach | Hellmann-Feynman force | finite difference (eV/nm)
  1 | 55.37741 | 55.37737
  3 | 47.84231 | 47.84230
  5 | 43.03685 | 43.03684
  9 | 39.08899 | 39.08898
 13 | 37.89594 | 37.89593
 17 | 37.51474 | 37.51473
reach 5, force from unpurified rho 40.59888 eV/nm
reach 5, lowest curvature within the pattern 2.3983 eV
reach 5, finite-difference force at fixed N 43.03684 eV/nm
  mu change needed per nm 2.0126 eV/nm
reach 5, energy jump when one pair on the strong-bond side leaves the pattern 74.8841 meV
reach 5, fresh start minus continued start 0.00e+00 meV
iterations from fresh start: 60 sites 35, 120 sites 35
half dimerisation: gap 0.7157 eV, reach 9 excess 9.83125 meV/site
thermal change of Omega at 300 K -2.319e-09 meV/site
perfect ring minus infinite chain 0.00134 meV/site
sigma spring constant 2100.0 eV/nm^2, spring force -44.520 eV/nm
CH zero-point displacement at the staggered-mode frequency of the sigma springs alone 0.00313 nm (quantum 0.1642 eV)
  rms hopping change if units moved independently 0.1813 eV, static dimerisation 0.3526 eV
second-order correlation for Hubbard U 4.0 eV: -123.08 meV/site
all good
```
